# Column lengths from the slope and curvature of the Warren-Averbach size coefficient: a numerical check

```python
"""Warren-Averbach size coefficient A(L) and column-length distribution p(L).

Result under test, for L > 0 and one segment per column:
    A''(L) = p(L) / <L>   and   A'(0+) = -1 / <L>,
where p is the number distribution of equal-cross-section columns along the
diffraction vector and <L> its mean (the area-weighted mean column length).
D: grain diameter; s: distance from the Bragg point in 1/nm (no 2 pi).
Lengths are in nm. Example: log-normal spherical copper grains, 111 peak.
"""
import numpy as np
from scipy.integrate import quad, simpson
from scipy.special import ndtr

rng = np.random.default_rng(12345)

# ---------- Lattice diffraction sum against counted columns ----------


def segment_lengths(mask):
    padded = np.pad(mask.astype(int), ((0, 0), (0, 0), (1, 1)))
    step = np.diff(padded, axis=2)
    return np.argwhere(step == -1)[:, 2] - np.argwhere(step == 1)[:, 2]


def pair_counts_from_diffraction(mask, size=64):
    amplitude = np.fft.fftn(mask.astype(float), s=(size,) * 3, axes=(0, 1, 2))
    line_profile = (np.abs(amplitude) ** 2).mean(axis=(0, 1))
    return np.fft.ifft(line_profile).real[:32]


axis = np.arange(-12, 13)
x, y, z = np.meshgrid(axis, axis, axis, indexing="ij")
convex = (x / 11) ** 2 + ((y + 0.5 * z) / 8) ** 2 + (z / 9) ** 2 < 1
radius_squared = x**2 + y**2 + z**2
hollow = (radius_squared < 11**2) & (radius_squared >= 6**2)

lattice_results = {}
for name, mask in (("convex", convex), ("hollow", hollow)):
    lengths = segment_lengths(mask)
    pairs = pair_counts_from_diffraction(mask)
    counted = np.bincount(lengths, minlength=32)[1:31]
    curvature_counts = pairs[:-2] - 2 * pairs[1:-1] + pairs[2:]
    slope_mean = pairs[0] / (pairs[0] - pairs[1])
    assert abs(slope_mean - lengths.mean()) < 1e-8
    lattice_results[name] = (slope_mean, lengths.mean(), curvature_counts, counted)
assert np.allclose(lattice_results["convex"][2], lattice_results["convex"][3], atol=1e-7)
hollow_curvature, hollow_counted = lattice_results["hollow"][2:]
assert np.max(np.abs(hollow_curvature - hollow_counted)) > 1
assert hollow_curvature.min() < -0.5

# ---------- Log-normal population of spheres ----------
median, sigma = 40.0, 0.4
lattice_parameter, wavelength = 0.36, 0.154
d111 = lattice_parameter / np.sqrt(3)


def moment(k):
    return median**k * np.exp(0.5 * k**2 * sigma**2)


def size_coefficient(L):
    L = np.maximum(L, 1e-9)

    def upper_moment(k):
        return moment(k) * ndtr((np.log(median / L) + k * sigma**2) / sigma)
    return (upper_moment(3) - 1.5 * L * upper_moment(2)
            + 0.5 * L**3 * upper_moment(0)) / moment(3)


def column_density(L):
    L = np.maximum(L, 1e-9)
    return 2 * L * ndtr(np.log(median / L) / sigma) / moment(2)


def second_derivative(f, L, h=0.1):
    return (f(L + h) - 2 * f(L) + f(L - h)) / h**2


def initial_slope(f, h=0.05):
    return (-3 * f(0.0) + 4 * f(h) - f(2 * h)) / (2 * h)


mean_column = 2 * moment(3) / (3 * moment(2))
sample_L = np.array([10.0, 20.0, 30.0, 40.0, 60.0])

# A from overlap volumes of shifted spheres, integrated slice by slice.
log_grid = np.linspace(-9, 9, 20001)
diameters = median * np.exp(sigma * log_grid)
number_weight = np.exp(-0.5 * log_grid**2)
nodes, node_weights = np.polynomial.legendre.leggauss(3)


def overlap_volume(D, L):
    half_height = np.maximum(D / 2 - L / 2, 0) / 2
    total = 0.0
    for node, weight in zip(nodes, node_weights):
        height = L / 2 + half_height * (1 + node)
        total = total + weight * np.pi * (D**2 / 4 - height**2)
    return 2 * half_height * total


full_volume = np.sum(number_weight * overlap_volume(diameters, 0.0))
for L in sample_L:
    direct = np.sum(number_weight * overlap_volume(diameters, L)) / full_volume
    assert abs(direct - size_coefficient(L)) < 1e-7

# Columns sampled geometrically: uniform over each sphere's projected disc.
sample_D = median * np.exp(sigma * rng.standard_normal(1_000_000))
chords = sample_D * np.sqrt(1 - rng.random(sample_D.size))
area_weight = sample_D**2 / np.sum(sample_D**2)
edges = np.arange(0, 101, 10.0)
sampled_fraction = np.histogram(chords, edges, weights=area_weight)[0]
expected_fraction = [quad(column_density, a, b)[0] for a, b in zip(edges[:-1], edges[1:])]
assert np.max(np.abs(sampled_fraction - expected_fraction)) < 0.003
sampled_mean = np.sum(area_weight * chords)
assert abs(sampled_mean / mean_column - 1) < 0.01

curvature = second_derivative(size_coefficient, sample_L)
assert np.allclose(curvature * mean_column, column_density(sample_L), rtol=1e-4)
slope = initial_slope(size_coefficient)
assert abs(-slope * mean_column - 1) < 1e-5

# ---------- Profile, integral breadth and truncation ----------
L_grid = np.linspace(0, 600, 6001)
A_grid, p_grid = size_coefficient(L_grid), column_density(L_grid)


def profile(s):
    return simpson(L_grid**2 * np.sinc(s * L_grid) ** 2 * p_grid, x=L_grid) / mean_column


for s in (0.005, 0.02, 0.1):
    transform = 2 * simpson(A_grid * np.cos(2 * np.pi * s * L_grid), x=L_grid)
    assert abs(transform / profile(s) - 1) < 1e-4
volume_mean = 2 * simpson(A_grid, x=L_grid)
assert abs(volume_mean / (simpson(L_grid**2 * p_grid, x=L_grid) / mean_column) - 1) < 1e-5
assert abs(volume_mean / (0.75 * moment(4) / moment(3)) - 1) < 1e-5

s_cut = 0.5 * (2 - np.sqrt(3)) / lattice_parameter
s_grid = np.linspace(0, s_cut, 1201)
I_grid = np.array([profile(s) for s in s_grid])
assert abs(I_grid[-1] * 2 * np.pi**2 * mean_column * s_cut**2 - 1) < 0.005
cut_profile = I_grid - I_grid[-1]
kept_area = 2 * simpson(cut_profile, x=s_grid)
lost_area = 1 - kept_area
assert abs(lost_area / (2 / (np.pi**2 * mean_column * s_cut)) - 1) < 0.01
hook_density = (-4 * np.pi**2 * 2 * simpson(s_grid**2 * cut_profile, x=s_grid)
                / kept_area * mean_column)
assert abs(hook_density / (-8 * s_cut / (3 * kept_area)) - 1) < 0.01

# ---------- Microstrain: two orders, Gaussian and flat distributions ----------
strain_rms = 1e-3
gauss_x, gauss_w = np.polynomial.hermite_e.hermegauss(40)
flat_x, flat_w = np.polynomial.legendre.leggauss(40)
distributions = {"gauss": (gauss_x, gauss_w / gauss_w.sum()),
                 "flat": (np.sqrt(3) * flat_x, flat_w / 2)}


def strained(L, order, kind):
    strain, weight = distributions[kind]
    phase = 2 * np.pi * order * L * strain_rms * strain / d111
    return size_coefficient(L) * np.sum(weight * np.cos(phase))


def separated(L, kind):
    return (strained(L, 1, kind) ** 4 / strained(L, 2, kind)) ** (1 / 3)


for L in (5.0, 10.0, 20.0):
    assert abs(separated(L, "gauss") - size_coefficient(L)) < 1e-9
strained_slope = initial_slope(lambda L: strained(L, 1, "gauss"))
assert abs(-strained_slope * mean_column - 1) < 1e-4
p_true_20 = column_density(20.0)
p_one_order = mean_column * second_derivative(lambda L: strained(L, 1, "gauss"), 20.0)
p_two_gauss = mean_column * second_derivative(lambda L: separated(L, "gauss"), 20.0)
p_two_flat = mean_column * second_derivative(lambda L: separated(L, "flat"), 20.0)
assert abs(p_two_gauss / p_true_20 - 1) < 1e-3
chord_clean = 10 / (1 - size_coefficient(10.0))
chord_strained = 10 / (1 - strained(10.0, 1, "gauss"))

# ---------- Twin boundaries: which 111 columns are cut, and how often ----------
twin_spacing = 100.0
twin_normal = np.array([1, 1, 1])
crossing = []
for plane in np.array([[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]]):
    image = 2 * (plane @ twin_normal) / 3 * twin_normal - plane
    shared_by_twin = np.allclose(image, np.round(image))
    crossing.append(0.0 if shared_by_twin else abs(plane @ twin_normal) / 3)
cut_rate = max(crossing) / twin_spacing
powder_rate = np.mean(crossing) / twin_spacing
columns = rng.choice(chords, 400_000, p=area_weight)
column_ends = np.cumsum(columns)
cuts = rng.uniform(0, column_ends[-1], rng.poisson(cut_rate * column_ends[-1]))
pieces = np.diff(np.concatenate(([0.0], np.sort(np.concatenate((column_ends, cuts))))))
for L in sample_L:
    cut_A = np.maximum(pieces - L, 0).mean() / pieces.mean()
    assert abs(cut_A - size_coefficient(L) * np.exp(-cut_rate * L)) < 0.006
assert abs(pieces.mean() * (1 / mean_column + cut_rate) - 1) < 0.01
twin_mean = 1 / (1 / mean_column + powder_rate)

# ---------- Instrument, noise and grain shape ----------
theta = np.arcsin(wavelength / (2 * d111))
size_breadth = np.degrees(wavelength / (volume_mean * np.cos(theta)))
instrument_degrees = 0.05
instrument_s = np.radians(instrument_degrees) * np.cos(theta) / wavelength
peak_height = 2 * quad(lambda L: np.exp(-2 * instrument_s * L), 0, np.inf)[0]
assert abs(peak_height * instrument_s - 1) < 1e-6
instrument_slope = initial_slope(lambda L: size_coefficient(L) * np.exp(-2 * instrument_s * L))
instrument_mean = -1 / instrument_slope
assert abs(instrument_mean * (1 / mean_column + 2 * instrument_s) - 1) < 1e-4

noise_A, step = 1e-3, 4.0
noise_p = np.sqrt(6) * noise_A * mean_column / step**2
noise = noise_A * rng.standard_normal((200_000, 3))
simulated = mean_column * np.std(noise @ np.array([1, -2, 1])) / step**2
assert abs(simulated / noise_p - 1) < 0.01
peak_L = L_grid[np.argmax(p_grid)]
peak_p = p_grid.max()
peak_p_step = mean_column * second_derivative(size_coefficient, peak_L, step)

aspect = 1.5
half_axis, half_width = 0.5 * aspect ** (2 / 3), 0.5 * aspect ** (-1 / 3)
disc_integral = quad(lambda r: 2 * half_axis * np.sqrt(1 - (r / half_width) ** 2)
                     * 2 * np.pi * r, 0, half_width)[0]
shape_factor = disc_integral / (np.pi * half_width**2) / (2 / 3)
assert abs(shape_factor / aspect ** (2 / 3) - 1) < 1e-6

# ---------- Output ----------
print(f"convex lattice crystal: mean column from slope {lattice_results['convex'][0]:.4f} cells")
print(f"convex lattice crystal: mean column counted {lattice_results['convex'][1]:.4f} cells")
print(f"hollow crystal: mean segment from slope {lattice_results['hollow'][0]:.4f} cells")
print(f"hollow crystal: lowest apparent column count {hollow_curvature.min():.0f}")
print(f"input median grain diameter {median:.1f} nm")
print(f"input logarithmic width {sigma:.2f}")
print(f"input lattice parameter {lattice_parameter:.3f} nm")
print(f"input wavelength {wavelength:.3f} nm")
print(f"111 plane spacing {d111:.4f} nm")
print(f"number-mean grain diameter {moment(1):.2f} nm")
print(f"initial slope of A {slope:.6f} 1/nm")
print(f"area-weighted mean column length {-1 / slope:.2f} nm = {-1e-9 / slope:.3e} m")
print(f"mean of sampled columns {sampled_mean:.2f} nm")
print(f"volume-weighted mean column length {volume_mean:.2f} nm")
for L, curve in zip(sample_L, curvature):
    print(f"L {L:.0f} nm: A {size_coefficient(L):.5f}, A'' {curve:.4e} 1/nm2, "
          f"p from A'' {curve * mean_column:.5f} 1/nm, p direct {column_density(L):.5f} 1/nm")
print(f"most probable column length {peak_L:.1f} nm")
print(f"peak of p {peak_p:.5f} 1/nm")
print(f"input rms microstrain {100 * strain_rms:.2f} %")
print(f"L 20 nm, strain not removed: apparent p {p_one_order:.5f} 1/nm")
print(f"L 20 nm, two orders, Gaussian strain: p {p_two_gauss:.5f} 1/nm")
print(f"L 20 nm, two orders, flat strain distribution: p {p_two_flat:.5f} 1/nm")
print(f"mean length from strained initial slope {-1 / strained_slope:.2f} nm")
print(f"mean length from chord 0 to 10 nm, no strain {chord_clean:.2f} nm")
print(f"mean length from chord 0 to 10 nm, with strain {chord_strained:.2f} nm")
print(f"input twin-boundary spacing {twin_spacing:.0f} nm")
print(f"twin cut rate, powder average {powder_rate:.5f} 1/nm")
print(f"apparent mean column length with twins {twin_mean:.2f} nm")
print(f"size integral breadth in 2theta {size_breadth:.3f} degrees")
print(f"input Lorentzian instrument breadth in 2theta {instrument_degrees:.3f} degrees")
print(f"apparent mean length, instrument not removed {instrument_mean:.2f} nm")
print(f"profile cut at s {s_cut:.4f} 1/nm")
print(f"area lost by cut and edge background {100 * lost_area:.3f} %")
print(f"false p at L = 0 from the hook {hook_density:.4f} 1/nm")
print(f"input noise in A {noise_A:.4f}")
print(f"input second-difference step {step:.1f} nm")
print(f"noise in p {noise_p:.5f} 1/nm")
print(f"p at its peak from this step, no noise {peak_p_step:.5f} 1/nm")
print(f"input grain aspect ratio {aspect:.1f}")
print(f"mean column along long axis / equal-volume sphere {shape_factor:.3f}")
print("all tests passed")
```

Printed output:

```
convex lattice crystal: mean column from slope 10.3542 cells
convex lattice crystal: mean column counted 10.3542 cells
hollow crystal: mean segment from slope 9.5477 cells
hollow crystal: lowest apparent column count -74
input median grain diameter 40.0 nm
input logarithmic width 0.40
input lattice parameter 0.360 nm
input wavelength 0.154 nm
111 plane spacing 0.2078 nm
number-mean grain diameter 43.33 nm
initial slope of A -0.025137 1/nm
area-weighted mean column length 39.78 nm = 3.978e-08 m
mean of sampled columns 39.84 nm
volume-weighted mean column length 52.52 nm
L 10 nm: A 0.75243, A'' 2.2810e-04 1/nm2, p from A'' 0.00907 1/nm, p direct 0.00907 1/nm
L 20 nm: A 0.52758, A'' 4.3736e-04 1/nm2, p from A'' 0.01740 1/nm, p direct 0.01740 1/nm
L 30 nm: A 0.34538, A'' 5.2295e-04 1/nm2, p from A'' 0.02080 1/nm, p direct 0.02080 1/nm
L 40 nm: A 0.21415, A'' 4.5633e-04 1/nm2, p from A'' 0.01815 1/nm, p direct 0.01815 1/nm
L 60 nm: A 0.07501, A'' 2.1270e-04 1/nm2, p from A'' 0.00846 1/nm, p direct 0.00846 1/nm
most probable column length 29.9 nm
peak of p 0.02080 1/nm
input rms microstrain 0.10 %
L 20 nm, strain not removed: apparent p 0.02933 1/nm
L 20 nm, two orders, Gaussian strain: p 0.01740 1/nm
L 20 nm, two orders, flat strain distribution: p 0.05731 1/nm
mean length from strained initial slope 39.78 nm
mean length from chord 0 to 10 nm, no strain 40.39 nm
mean length from chord 0 to 10 nm, with strain 35.57 nm
input twin-boundary spacing 100 nm
twin cut rate, powder average 0.00250 1/nm
apparent mean column length with twins 36.18 nm
size integral breadth in 2theta 0.181 degrees
input Lorentzian instrument breadth in 2theta 0.050 degrees
apparent mean length, instrument not removed 28.04 nm
profile cut at s 0.3722 1/nm
area lost by cut and edge background 1.369 %
false p at L = 0 from the hook -1.0058 1/nm
input noise in A 0.0010
input second-difference step 4.0 nm
noise in p 0.00609 1/nm
p at its peak from this step, no noise 0.02072 1/nm
input grain aspect ratio 1.5
mean column along long axis / equal-volume sphere 1.310
all tests passed
```
